# Binder cumulant of a two-Gaussian polarization distribution and its limits

**Question**

I am learning to analyse molecular dynamics of ferroelectric hafnia with a learned interatomic potential. From each frame I would take the polarization $P$ of the whole periodic cell along the polar axis, collect a histogram, and compute the Binder cumulant

$$U=1-\frac{\langle P^4\rangle}{3\langle P^2\rangle^2}.$$

As a model for the histogram I take two equal Gaussians, centred at $+P_0$ and $-P_0$, each with standard deviation $s$. I want $U$ as a function of $P_0$ and $s$, and its values in the paraelectric limit and in the fully ordered limit.

My attempt was this. The total variance is $P_0^2+s^2$, and a Gaussian has a fourth moment of three times its variance squared, so $\langle P^4\rangle=3(P_0^2+s^2)^2$. That gives $U=0$ for every $P_0$, which cannot be right if $U$ is to detect order. Where is the error? I am also unsure whether to subtract the mean of $P$ first, since a short run may spend more time in one well than in the other.

For numbers, I have in mind a cubic cell of edge 1.5 nm with rough trial values, not simulation results: at 1200 K, $P_0=30$ uC/cm2 and an ionic susceptibility of 100; at 300 K, $P_0=50$ uC/cm2 and a susceptibility of 25.

**Answer**

Your variance is right. The error is in the fourth moment: the relation $\langle P^4\rangle=3\langle P^2\rangle^2$ holds for one Gaussian centred at zero, and a sum of two displaced Gaussian densities is not such a Gaussian. The cumulant measures the departure from that relation.

**The moments**

Drawing $P$ from your distribution amounts to choosing a well and then adding a fluctuation:

$$P=\sigma P_0+g .$$

Here $\sigma=+1$ or $-1$ with probability $1/2$ each, and $g$ is a Gaussian variable of mean zero and variance $s^2$, independent of $\sigma$. Take $s>0$.

The odd moments of $g$ vanish by symmetry. For the fourth moment, let $G(g)\propto e^{-g^2/2s^2}$ be the normalized density. Since $G'=-gG/s^2$, we have $gG=-s^2G'$, and integration by parts gives

$$\langle g^4\rangle=\int g^3\,(gG)\,dg=-s^2\int g^3G'\,dg=3s^2\int g^2G\,dg=3s^4 .$$

The boundary term vanishes because $G$ decays faster than any power. Now expand the square, using $\sigma^2=1$ and $\langle g\rangle=0$:

$$\langle P^2\rangle=P_0^2+2P_0\langle\sigma\rangle\langle g\rangle+\langle g^2\rangle=P_0^2+s^2 .$$

The fourth power is

$$P^4=\sigma^4P_0^4+4\sigma^3P_0^3g+6\sigma^2P_0^2g^2+4\sigma P_0g^3+g^4 .$$

The second and fourth terms contain odd powers of $g$ and average to zero. The others give

$$\langle P^4\rangle=P_0^4+6P_0^2s^2+3s^4 .$$

Your expression would have been $3P_0^4+6P_0^2s^2+3s^4$. The two differ in the $P_0^4$ term alone.

**The cumulant**

Put $U$ over a common denominator:

$$U=\frac{3(P_0^2+s^2)^2-(P_0^4+6P_0^2s^2+3s^4)}{3(P_0^2+s^2)^2}.$$

In the numerator the terms in $P_0^2s^2$ and $s^4$ cancel, and $3P_0^4-P_0^4=2P_0^4$ remains. With $r=P_0^2/s^2$,

$$\boxed{U=\frac{2P_0^4}{3(P_0^2+s^2)^2}=\frac23\left(\frac{r}{1+r}\right)^2}$$

$U$ is dimensionless and depends only on the ratio of the well separation to the well width.

**The two limits**

In the paraelectric limit the two centres merge, $r\to0$. Expanding $(1+r)^{-2}=1-2r+\dots$ gives

$$U\simeq\frac23r^2(1-2r)\to0 .$$

In the fully ordered limit the peaks are narrow compared with their separation, $r\to\infty$. Then $r/(1+r)=1/(1+1/r)$, and

$$U\simeq\frac23\left(1-\frac2r\right)\to\frac23 .$$

The second value can be seen directly: if $P=\pm P_0$ without fluctuation, then $\langle P^4\rangle=\langle P^2\rangle^2$ and $U=1-1/3$.

Direct numerical integration over the density supports both expansions. At $P_0/s=0.1$, where $r=0.01$, it gives $U=6.535\times10^{-5}$, against $6.533\times10^{-5}$ from the small-$r$ expression. At $P_0/s=10$ it gives 0.65353, against 0.65333 from the large-$r$ expression.

The formula can also be inverted. Since $\sqrt{3U/2}=P_0^2/(P_0^2+s^2)$,

$$P_0^2=\langle P^2\rangle\sqrt{\frac{3U}{2}} .$$

Within this model, two measured moments therefore determine both $P_0$ and $s$.

**A positive U does not require two humps**

The sum of the two Gaussians is proportional to

$$e^{-P^2/2s^2}\cosh\!\left(\frac{PP_0}{s^2}\right).$$

Setting the derivative of its logarithm to zero gives

$$-\frac{P}{s^2}+\frac{P_0}{s^2}\tanh\!\left(\frac{PP_0}{s^2}\right)=0 ,$$

or, with $y=P/P_0$, $y=\tanh(ry)$. For $y>0$ the right-hand side is concave and starts with slope $r$, so it meets the line $y$ away from the origin only if $r>1$. The histogram thus has two humps when $P_0>s$ and one hump otherwise. At the border, $r=1$ and $U=1/6$. A value between 0 and $1/6$ belongs to a single flattened hump in this model.

**What sets the width**

Suppose the macroscopic field in the cell is zero and each well responds linearly, with ionic susceptibility $\chi$. A deviation $g$ from the well centre then costs the free energy $Vg^2/(2\varepsilon_0\chi)$, where $V$ is the cell volume. Its Boltzmann weight is

$$\exp\!\left(-\frac{Vg^2}{2\varepsilon_0\chi k_BT}\right),$$

and comparison with $e^{-g^2/2s^2}$ gives

$$s^2=\frac{\varepsilon_0\chi k_BT}{V}.$$

With $\chi$, $T$ and $P_0>0$ held fixed, $r$ grows in proportion to $V$, so $U$ rises towards $2/3$ in larger cells. If $P_0=0$, then $U=0$ for every $V$ in this model; in a paraelectric cell with an anharmonic well, $U$ is not exactly zero but tends to zero as the cell grows. This contrast is what makes $U$ useful for comparing cell sizes. It assumes that $\chi$ does not depend on cell size, which can fail in an anharmonic crystal when the correlation length becomes comparable with the cell edge.

**Your numbers**

The volume is $V=(1.5\ \text{nm})^3=3.375$ nm³. I keep extra digits so that the arithmetic can be followed; the rough inputs do not justify them physically.

At 1200 K the width formula gives $s=6.593$ uC/cm2, so

$$r=\left(\frac{30}{6.593}\right)^2=20.71,\qquad U=\frac23\left(\frac{20.71}{21.71}\right)^2=0.607 .$$

The moments give the same value. With $\langle P^2\rangle=943.5$ (uC/cm2)² and $\langle P^4\rangle=1.0504\times10^6$ (uC/cm2)⁴,

$$U=1-\frac{1.0504\times10^6}{3\,(943.5)^2}=0.607 .$$

At 300 K, $s=1.648$ uC/cm2 and $r=920$, so $U=0.6652$. The distance from $2/3$ is about $4/(3r)=0.0014$, so this state is close to the ordered limit.

If the edge of the hot cell is doubled to 3.0 nm at fixed $P_0$, $\chi$ and $T$, the volume grows eightfold. Then $s$ falls to 2.331 uC/cm2, $r$ rises to 165.7, and $U$ becomes 0.659.

**Should you subtract the mean?**

For this symmetric order parameter, no. Let the well at $+P_0$ have weight $f$ and the other $1-f$. In the moments above, every term odd in $\sigma$ is also odd in $g$ and vanishes, while $\sigma^2=\sigma^4=1$ whatever the weights. Hence $U$ taken about zero does not depend on $f$. The same fact carries a warning: this $U$ cannot tell you whether the run has sampled reversals at all.

Subtracting the mean changes the result. The mean is $m=(2f-1)P_0$, so the well centres lie at $2(1-f)P_0$ and $-2fP_0$ relative to it. With $q=f(1-f)$, the mean square of these positions is

$$4P_0^2\left[f(1-f)^2+(1-f)f^2\right]=4qP_0^2 ,$$

and their mean fourth power is

$$16P_0^4\left[f(1-f)^4+(1-f)f^4\right]=16qP_0^4\left[(1-f)^3+f^3\right]=16q(1-3q)P_0^4 .$$

The last step uses $a^3+b^3=(a+b)^3-3ab(a+b)$ with $a+b=1$. Adding the fluctuation $g$ as before gives the central moments

$$M_2=4qP_0^2+s^2,\qquad M_4=16q(1-3q)P_0^4+24qP_0^2s^2+3s^4 .$$

In $3M_2^2-M_4$ the last two kinds of term cancel again, leaving $[48q^2-16q(1-3q)]P_0^4=16q(6q-1)P_0^4$. The cumulant about the mean is therefore

$$U_c=\frac{16q(6q-1)P_0^4}{3(4qP_0^2+s^2)^2}.$$

For $f=1/2$, $q=1/4$ and the boxed formula returns. For a run that stays in one well, $q=0$ and $U_c=0$: a fully polarized cell would be read as paraelectric.

A weak residual field $E$ along $+P_0$ shows the size of the effect. It multiplies the density by $e^{VEP/k_BT}$. Completing the square in each Gaussian shifts both centres by $VEs^2/k_BT=\varepsilon_0\chi E$ and multiplies their weights by $e^{\pm VEP_0/k_BT}$, apart from a common factor. Thus

$$f=\frac{1}{1+e^{-2VEP_0/k_BT}} .$$

For the hot 1.5 nm cell and $E=0.1$ MV/cm, $f=0.772$ and the shift is 0.885 uC/cm2. About zero, $U$ changes only from 0.607 to 0.608, the small change coming from the shift. After subtraction of the mean it drops to 0.091.

**Frames near zero polarization**

The two-peak model leaves out frames with $P$ near zero. They occur if the cell visits a nonpolar phase, or if it splits into opposite domains of equal volume. Give such frames weight $w$ and, for simplicity, the same width $s$. Now $\sigma$ can also be 0, so $\langle\sigma^2\rangle=\langle\sigma^4\rangle=1-w$, and

$$\langle P^2\rangle=(1-w)P_0^2+s^2,$$

$$\langle P^4\rangle=(1-w)(P_0^4+6P_0^2s^2)+3s^4 .$$

The same cancellation leaves $[3(1-w)^2-(1-w)]P_0^4=(1-w)(2-3w)P_0^4$, so

$$U=\frac{(1-w)(2-3w)\,r^2}{3\left[1+(1-w)r\right]^2}.$$

In the hot cell, $w=0.1$ lowers $U$ from 0.607 to 0.567. For $2/3<w<1$ it is negative; $w=0.9$ gives $-1.06$. The exact $U$ of the symmetric two-Gaussian model is never below zero, so a negative value well beyond the sampling error lies outside that model. A small negative value can arise by chance: for $P_0=0$ and 200 independent frames, the standard deviation of $U$ is about 0.11.

The value $w=2/3$ has a second meaning. If the polar axis wanders equally among three perpendicular directions, one component of the polarization is near zero two thirds of the time. With equal peak widths its cumulant is then zero, however well ordered the cell is at each instant. So $U=0$ for one component does not by itself prove a paraelectric state, and the ordered value $2/3$ belongs to one fixed axis with two variants.

**Other corrections for your cell**

Real wells are not parabolic. For an estimate, replace the two Gaussians by a density proportional to $\exp[-B(x^2-1)^2]$ with $x=P/P_0$. The second derivative of its exponent at $x=1$ has magnitude $8B$, and that of the Gaussian exponent $r(x-1)^2/2$ is $r$. Equal curvature therefore requires $B=r/8$. In the hot cell the barrier at $x=0$ is then $2.59\,k_BT$, and numerical integration gives $U=0.577$, about 5% below the Gaussian value. At 300 K both densities give 0.6652.

Classical dynamics also omits quantum motion. For a harmonic mode of angular frequency $\omega$, the mean potential energy is half the total, $\tfrac14\hbar\omega\coth x$ with $x=\hbar\omega/2k_BT$, while the classical value is $\tfrac12k_BT$. Their ratio, $x\coth x$, multiplies $s^2$. For an assumed mode energy of 15 meV it is 1.028 at 300 K, which lowers $U$ by only about $4\times10^{-5}$. A stiffer mode of 40 meV would give 1.19 and lower $U$ by about $3\times10^{-4}$, which is still small.

Finally, 200 independent frames from the hot two-Gaussian distribution give a standard deviation of 0.0063 in $U$, about 1% of its value. Linear error propagation gives the same figure and a decrease as $1/\sqrt N$ with the number $N$ of independent frames. Closely spaced frames of a trajectory are correlated, so $N$ is usually smaller than the number of stored frames.

**How this relates to a real capacitor**

Your 300 K values are of a reasonable rough size for a single polar hafnia crystal. The 1200 K values represent an assumed softened state, far above the temperature at which a memory is used. A field of 0.1 MV/cm is well below the coercive field of typical hafnia films, which is roughly 1 MV/cm. Those films are usually polycrystalline, about 10 nm thick, and switch through domains, so a capacitor does not reverse as one uniform cell. That breaks the two-peak assumption. The third-peak formula does not describe such switching in general, because domains of unequal volume give values of $P$ spread between the wells, and these need not form a peak. If the change between the polar and tetragonal phases is first order, a run near the transition can visit both, and the nonpolar frames form a central peak. Look for such a peak there before interpreting $U$. Breakdown and tunnelling currents do not enter an equilibrium distribution at zero field, though they do limit a real device under bias.

One precaution comes before any histogram. The polarization of a periodic cell is defined only up to multiples of a quantum. For hafnia with paired electron spins the quantum along the polar axis is $2e/A$, where $A$ is the cell area perpendicular to that axis, because the nuclear charges are all even. For your 1.5 nm cell this is 14.2 uC/cm2, about twice the standard deviation of the hot peaks. Compute $P$ from continuous, unwrapped displacements relative to one fixed nonpolar reference, and check that no oxygen ion has hopped to a neighbouring site, since such a hop can shift $P$ lastingly. If the polar oxygens reverse by crossing a plane of hafnium ions, the unwrapped $P$ differs from that of the opposite well, and the difference must be removed before the histogram is built. For the Berry-phase polarization or for formal ionic charges it is a multiple of the quantum. If you multiply displacements by fixed Born effective charges, it is in general not such a multiple; then reassign each oxygen to the nearest oxygen site of the reference before computing $P$.

For your analysis, then, compute $U$ about zero and inspect the histogram and the time series beside it. The histogram can reveal a third peak if the peaks are narrow enough not to merge, and the time series shows whether reversals were sampled. The numerical output below lists the main values used here.

## Table of computed values

```
U against P0/s (dimensionless):
  P0/s =  0.0   U = 0.0000
  P0/s =  0.5   U = 0.0267
  P0/s =  1.0   U = 0.1667
  P0/s =  2.0   U = 0.4267
  P0/s =  5.0   U = 0.6164
  P0/s = 10.0   U = 0.6535
humps at P0/s = 0.95: 1; at 1.05: 2
quadrature U at P0/s = 0.1: 6.535e-05; at 10: 0.65353
cell edge = 1.5 nm, volume = 3.375 nm3
state 'hot': T = 1200 K, P0 = 30 uC/cm2, chi = 100
  s = 6.593 uC/cm2, P0/s = 4.550, r = 20.71
  <P^2> = 943.5 (uC/cm2)^2
  <P^4> = 1.0504e+06 (uC/cm2)^4
  U = 0.6067
  large-r estimate of U = 0.6023
state 'use': T = 300 K, P0 = 50 uC/cm2, chi = 25
  s = 1.648 uC/cm2, P0/s = 30.336, r = 920.28
  <P^2> = 2502.7 (uC/cm2)^2
  <P^4> = 6.2908e+06 (uC/cm2)^4
  U = 0.6652
  large-r estimate of U = 0.6652
hot, edge 3.0 nm: s = 2.331 uC/cm2, r = 165.7
  U = 0.6587
Neglected effects (hot state, edge 1.5 nm, unless stated):
central peak, w = 0.1: U = 0.5671
central peak, w = 0.9: U = -1.0610
three equal polar axes (w = 2/3): |U| = 0.0000
quartic wells: U = 0.5768; 300 K: 0.6652
quartic barrier, hot = 2.59 kT
field = 0.1 MV/cm: weight f = 0.772
  shift of both centres = 0.885 uC/cm2
  U about zero = 0.6077; mean subtracted = 0.0907
mode energy = 15 meV
  factor on s^2: 300 K 1.0279, 1200 K 1.0018
  U with it: 300 K 0.66518 (classical 0.66522)
  U with it: 1200 K 0.60656 (classical 0.60666)
200 independent samples, 4000 runs:
  mean U = 0.6069, scatter = 0.0063
  scatter from linear error propagation = 0.0063
```
